# Surface and Bulk Madelung Constants of Unrelaxed MgO(001): test program

```python
"""Madelung constants of an unrelaxed rock-salt (001) half crystal.

Result under test: alpha_surface = (alpha_plane + alpha_bulk)/2 = 1.682,
with alpha_bulk = 1.748. Lengths are in the nearest-neighbour distance d.
The potential at an ion of sign s is -s*alpha*Z*e/(4 pi eps0 d).
alpha_plane : constant of one isolated (001) plane
side_sum    : contribution of all planes on one side of an ion
field_factor: surface field in units of Z*e/(4 pi eps0 d^2)
Direct sums use finite neutral blocks whose lateral edge ions are halved.
"""
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad
from scipy.special import k0


def edge_weighted_signs(half_width):
    index = np.arange(-half_width, half_width + 1)
    signs = 1.0 - 2.0 * (np.abs(index) % 2)
    signs[[0, -1]] *= 0.5
    return index, signs


def direct_alpha(above, below, lift=0.0, like=0.0, unlike=0.0, half_width=60):
    """Explicit sum. lift: height of the reference ion; like, unlike:
    heights of the other ions in its plane, by sign relative to it."""
    index, signs = edge_weighted_signs(half_width)
    charge = np.outer(signs, signs)
    lateral2 = index[:, None]**2 + index[None, :]**2
    total = 0.0
    for layer in range(-below, above + 1):
        if layer == 0:
            vertical = lift - np.where(charge > 0, like, unlike)
        else:
            vertical = lift - layer
        distance = np.sqrt(lateral2 + vertical**2)
        if layer == 0:
            distance[half_width, half_width] = np.inf
        total -= (-1)**abs(layer) * np.sum(charge / distance)
    return total


# Formulas from Poisson summation
def row_potential(rho):
    return 4 * np.sum(k0(np.pi * np.arange(1, 40, 2) * rho))


odd = np.arange(-21, 22, 2)
G = np.pi * np.hypot(odd[:, None], odd[None, :])


def plane_potential(z):
    return np.sum(2 * np.pi / G * np.exp(-G * z))


own_row = 2 * np.log(2)
row_terms = [-2 * (-1)**j * row_potential(j) for j in range(1, 13)]
alpha_plane = own_row + sum(row_terms)
side_sum = np.sum(2 * np.pi / G / (np.exp(G) + 1))
leading_side = 4 * np.sqrt(2) / (np.exp(np.pi * np.sqrt(2)) + 1)
alpha_bulk = alpha_plane + 2 * side_sum
alpha_surface = alpha_plane + side_sum
field_factor = np.sum(2 * np.pi / (np.exp(G) + 1))


def alpha_at_depth(depth):
    missing = sum((-1)**(k + 1) * plane_potential(k)
                  for k in range(depth + 1, depth + 14))
    return alpha_bulk - missing


# Row and plane potentials against explicit sums
index, signs = edge_weighted_signs(2000)
assert abs(np.sum(signs / np.sqrt(index**2 + 1.0)) - row_potential(1)) < 1e-6
index, signs = edge_weighted_signs(60)
for z in (1, 2):
    distance = np.sqrt(index[:, None]**2 + index[None, :]**2 + z**2)
    explicit = np.sum(np.outer(signs, signs) / distance)
    assert abs(explicit - plane_potential(z)) < 5e-6

# Madelung constants against explicit sums; finite blocks err by about 1e-6
direct_plane = direct_alpha(0, 0)
direct_surface = direct_alpha(0, 12)
direct_second = direct_alpha(1, 12)
direct_bulk = direct_alpha(12, 12)
assert abs(direct_plane - alpha_plane) < 5e-6
assert abs(direct_surface - alpha_surface) < 5e-6
assert abs(direct_second - alpha_at_depth(1)) < 5e-6
assert abs(direct_bulk - alpha_bulk) < 5e-6
assert direct_second > direct_bulk + 1e-4
assert abs(direct_surface - 1.682) < 5e-4
assert abs(direct_bulk - 1.748) < 5e-4
assert abs(leading_side / side_sum - 1) < 0.02

# Surface field from displacing one ion
h = 1e-3
slope = (direct_alpha(0, 12, -h) - direct_alpha(0, 12, h)) / (2 * h)
assert abs(slope - field_factor) < 1e-4


# Building cells: cube potential falls as r^-4, square potential as r^-3
def cell_potential(dimension, scale):
    point = np.zeros(3)
    point[:dimension] = scale
    total = 0.0
    for corner in np.ndindex(*(2,) * dimension):
        position = np.zeros(3)
        position[:dimension] = np.array(corner) - 0.5
        total += (-1)**sum(corner) / 8 / np.linalg.norm(point - position)
    return total


cube_ratio = cell_potential(3, 20) / cell_potential(3, 40)
square_ratio = cell_potential(2, 20) / cell_potential(2, 40)
assert abs(cube_ratio / 16 - 1) < 0.02
assert abs(square_ratio / 8 - 1) < 0.02

# Example: rough MgO parameters
d_nm, Z = 0.21, 2.0
coulomb = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9      # V nm
unit_V = Z * coulomb / d_nm
rydberg_eV = sc.value("Rydberg constant times hc in eV")
site_shift = unit_V * (alpha_bulk - alpha_surface)
gap_narrowing = 2 * site_shift
field = field_factor * unit_V / d_nm                   # V/nm

# Rumpling: top O ions up, top Mg ions down, total separation in units of d.
# The finite block makes the rumpled constants about 1e-5 too large.
rumple = 0.02
u = rumple / 2
alpha_O = direct_alpha(0, 12, u, u, -u)
alpha_Mg = direct_alpha(0, 12, -u, -u, u)
alpha_mean = (alpha_O + alpha_Mg) / 2
assert abs((alpha_Mg - alpha_O) / (field_factor * rumple) - 1) < 0.05
assert abs(alpha_mean - alpha_surface) < 0.1 * side_sum

# A rumpled plane shifts the potential below it by half its dipole step
index, signs = edge_weighted_signs(400)
charge = -np.outer(signs, signs)                       # O at the origin
height = np.where(charge < 0, u, -u)
lateral2 = index[:, None]**2 + index[None, :]**2
below_shift = np.sum(charge / np.sqrt(lateral2 + (3 + height)**2))
# the finite patch misses about one percent of the solid angle
assert abs(below_shift / (np.pi * rumple) - 1) < 0.02
rumple_step = 2 * np.pi * rumple * unit_V

# Electronic polarization of surface O ions on a flat surface, with mutual
# depolarization; short-range repulsion on the O electron cloud is left out.
# With the rumpling above, the field factor at O would be about 0.40, the
# electronic step about 4.0 V and half the net step about 1.1 V.
polarizability = 0.0017                                # nm^3, rough
R = 300
grid = np.arange(-R, R + 1)
r2 = (grid[:, None]**2 + grid[None, :]**2).astype(float)
even = (grid[:, None] + grid[None, :]) % 2 == 0
inside = even & (r2 > 0) & (r2 <= R**2)
dipole_sum = np.sum(r2[inside]**-1.5) + np.pi / R
s = mp.mpf(3) / 2
beta = (mp.zeta(s, mp.mpf(1) / 4) - mp.zeta(s, mp.mpf(3) / 4)) / 4**s
assert abs(dipole_sum - float(4 * mp.zeta(s) * beta / 2**s)) < 1e-3
depolarization = 1 + polarizability * dipole_sum / d_nm**3
local_field = field / depolarization
electronic_step = 4 * np.pi * polarizability * local_field / (2 * d_nm**2)

# Dielectric energy of an added carrier, modelled as charge on a conducting
# sphere of radius d that fills its cavity; at the surface the sphere is half
# in vacuum, and the radial field is the same in both halves
eps_optical = 3.0
bulk_polarization = coulomb / (2 * d_nm) * (1 - 1 / eps_optical)
surface_polarization = coulomb / (2 * d_nm) * (1 - 2 / (eps_optical + 1))
flux_weight = 2 * np.pi * (eps_optical + 1)
amplitude = 4 * np.pi / flux_weight                    # Gauss law, two halves
stored = quad(lambda r: flux_weight * amplitude**2 / (8 * np.pi * r**2),
              d_nm, np.inf)[0] * coulomb
assert abs(coulomb / (2 * d_nm) - stored - surface_polarization) < 1e-6
gap_widening = 2 * (bulk_polarization - surface_polarization)

Z_reduced = 1.7
expansion, heating = 1.2e-5, 700.0
stretch = 1 + expansion * heating


def show(label, value, digits=4, unit=""):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("own row, 2 ln 2", own_row, 6)
for j in (1, 2, 3):
    show(f"pair of rows at distance {j}, contribution", row_terms[j - 1], 6)
show("alpha of isolated plane", alpha_plane, 6)
for k in (1, 2, 3):
    show(f"plane potential V({k})", plane_potential(k), 7)
show("one-side sum S", side_sum, 6)
show("S from four shortest G", leading_side, 6)
show("alpha surface", alpha_surface, 6)
show("alpha second layer", alpha_at_depth(1), 6)
show("alpha third layer", alpha_at_depth(2), 6)
show("alpha bulk", alpha_bulk, 6)
show("direct block sum, plane", direct_plane, 6)
show("direct block sum, surface", direct_surface, 6)
show("direct block sum, second layer", direct_second, 6)
show("direct block sum, bulk", direct_bulk, 6)
show("surface/bulk ratio", alpha_surface / alpha_bulk, 4)
show("cube potential ratio on doubling distance", cube_ratio, 2)
show("square potential ratio on doubling distance", square_ratio, 2)
show("field factor F", field_factor, 5)
show("input d", d_nm, 2, "nm")
show("input Z", Z, 1)
show("e/(4 pi eps0)", coulomb, 5, "V nm")
show("potential unit Ze/(4 pi eps0 d)", unit_V, 3, "V")
show("bulk site potential magnitude", unit_V * alpha_bulk, 2, "V")
show("surface site potential magnitude", unit_V * alpha_surface, 2, "V")
show("surface-bulk site shift per electron", site_shift, 3, "eV")
show("same site shift", site_shift / rydberg_eV, 4, "Ry")
show("rigid-ion surface gap narrowing", gap_narrowing, 2, "eV")
show("surface field", field, 1, "V/nm")
show("input rumple / d", rumple, 2)
show("rumpled alpha at O", alpha_O, 5)
show("rumpled alpha at Mg", alpha_Mg, 5)
show("rumpled mean alpha", alpha_mean, 5)
show("rumple dipole step magnitude", rumple_step, 2, "V")
show("input O polarizability", polarizability, 4, "nm^3")
show("dipole lattice sum over O sites, times d^3", dipole_sum, 3)
show("depolarization divisor", depolarization, 3)
show("electronic dipole step magnitude, flat surface", electronic_step, 2, "V")
show("half of flat-surface electronic step minus rumple step", (electronic_step - rumple_step) / 2, 2, "V")
show("input optical dielectric constant", eps_optical, 1)
show("carrier polarization energy, bulk", bulk_polarization, 2, "eV")
show("carrier polarization energy, surface", surface_polarization, 2, "eV")
show("gap widening from weaker polarization", gap_widening, 2, "eV")
show("input reduced charge", Z_reduced, 1)
show("gap narrowing at reduced charge", gap_narrowing * Z_reduced / Z, 2, "eV")
show("input linear expansion", expansion * 1e6, 0, "1e-6/K")
show("input heating from 300 K", heating, 0, "K")
show("gap narrowing at 1000 K", gap_narrowing / stretch, 3, "eV")
print("all good")
```

Printed output:

```
own row, 2 ln 2: 1.386294
pair of rows at distance 1, contribution: 0.236330
pair of rows at distance 2, contribution: -0.007333
pair of rows at distance 3, contribution: 0.000260
alpha of isolated plane: 1.615543
plane potential V(1): 0.0667845
plane potential V(2): 0.0007826
plane potential V(3): 0.0000092
one-side sum S: 0.066011
S from four shortest G: 0.065762
alpha surface: 1.681554
alpha second layer: 1.748338
alpha third layer: 1.747555
alpha bulk: 1.747565
direct block sum, plane: 1.615542
direct block sum, surface: 1.681553
direct block sum, second layer: 1.748338
direct block sum, bulk: 1.747564
surface/bulk ratio: 0.9622
cube potential ratio on doubling distance: 16.00
square potential ratio on doubling distance: 8.00
field factor F: 0.29466
input d: 0.21 nm
input Z: 2.0
e/(4 pi eps0): 1.43996 V nm
potential unit Ze/(4 pi eps0 d): 13.714 V
bulk site potential magnitude: 23.97 V
surface site potential magnitude: 23.06 V
surface-bulk site shift per electron: 0.905 eV
same site shift: 0.0665 Ry
rigid-ion surface gap narrowing: 1.81 eV
surface field: 19.2 V/nm
input rumple / d: 0.02
rumpled alpha at O: 1.67751
rumpled alpha at Mg: 1.68341
rumpled mean alpha: 1.68046
rumple dipole step magnitude: 1.72 V
input O polarizability: 0.0017 nm^3
dipole lattice sum over O sites, times d^3: 3.194
depolarization divisor: 1.586
electronic dipole step magnitude, flat surface: 2.94 V
half of flat-surface electronic step minus rumple step: 0.61 V
input optical dielectric constant: 3.0
carrier polarization energy, bulk: 2.29 eV
carrier polarization energy, surface: 1.71 eV
gap widening from weaker polarization: 1.14 eV
input reduced charge: 1.7
gap narrowing at reduced charge: 1.54 eV
input linear expansion: 12 1e-6/K
input heating from 300 K: 700 K
gap narrowing at 1000 K: 1.795 eV
all good
```
